# Relativistic core potentials by spinor inversion and exchange-moment matching: verification in Python

```python
# Shape-consistent relativistic core potential for Pb (6s^2 6p1/2^2 valence).
# Result under test: pseudospinors equal to the Dirac-Fock large component P
# outside r_c, with unit norm, give by inversion potentials V_s and V_p.
# If the exchange moment M = int r phi_s phi_p dr is wrong by dM, V_s + 4/r
# tends to the constant (eps_p - eps_s) dM / M; matching M removes it.
# P, Q: large and small radial components; kappa: Dirac quantum number;
# eps: orbital energies; hartree atomic units throughout.
import numpy as np
from math import factorial, sqrt, log
from numpy.polynomial import Polynomial
from scipy import constants as sc
from scipy.interpolate import BSpline, CubicSpline
from scipy.linalg import eigh, solve_banded
from scipy.optimize import brentq
from sympy import Rational
from sympy.physics.wigner import wigner_3j

C = 1.0 / sc.fine_structure
BOHR = sc.physical_constants["Bohr radius"][0]
EV = sc.physical_constants["Hartree energy in eV"][0]
Z, ZV = 82, 4
R_NUC = 7.0e-15 / BOHR
RC, R1, R2 = 2.4, 7.0, 10.0
DEG, NG = 8, 9


class RadialGrid:
    """B-splines, Gauss points and accurate Coulomb kernels on a radial mesh."""

    def __init__(self, breaks, repeated=()):
        breaks = np.asarray(breaks, float)
        x, wx = np.polynomial.legendre.leggauss(NG)
        self.half = np.diff(breaks) / 2
        mid = (breaks[1:] + breaks[:-1]) / 2
        self.r = (mid[:, None] + self.half[:, None] * x).ravel()
        self.w = (self.half[:, None] * wx).ravel()
        inner = np.sort(np.concatenate([breaks[1:-1], np.array(repeated, float)]))
        self.knots = np.concatenate([[breaks[0]] * (DEG + 1), inner,
                                     [breaks[-1]] * (DEG + 1)])
        nb = len(self.knots) - DEG - 1
        basis = BSpline(self.knots, np.eye(nb), DEG)
        self.B = basis(self.r)[:, 1:-1]
        self.dB = basis.derivative()(self.r)[:, 1:-1]
        m = np.arange(NG)
        primitive = (x[:, None] ** (m + 1) - (-1.0) ** (m + 1)) / (m + 1)
        self.cumulative = primitive @ np.linalg.inv(x[:, None] ** m)

    def coulomb(self, k):
        """G with f.G.g = double integral of f(r) g(s) r_<^k / r_>^(k+1)."""
        r, w = self.r, self.w
        big = np.maximum.outer(r, r)
        G = (np.minimum.outer(r, r) / big) ** k / big * np.outer(w, w)
        for e, half in enumerate(self.half):
            s = slice(e * NG, (e + 1) * NG)
            re, we = r[s], w[s]
            part = we[:, None] * self.cumulative * half
            below = (re[None, :] / re[:, None]) ** k / re[:, None]
            G[s, s] = part * below + (np.outer(we, we) - part) * below.T
        return G

    def function(self, coef):
        return BSpline(self.knots, np.concatenate([[0.0], coef, [0.0]]), DEG)


# ---------------- all-electron Dirac-Fock atom ----------------
def mesh_step(a):
    """Interval length; short enough for the oscillations inside the core."""
    if a < 0.05:
        return 0.4 * a
    if a < 1.0:
        return 0.25 * a
    return 0.25 if a < 3.0 else (0.5 if a < 12.0 else 2.4)


points = [0.0, R_NUC]
while points[-1] < 36.0:
    points.append(points[-1] + mesh_step(points[-1]))
ae = RadialGrid(points)
r, w, B = ae.r, ae.w, ae.B
n = B.shape[1]
shells = {-1: 6, 1: 5, -2: 4, 2: 3, -3: 3, 3: 1, -4: 1}
core_shells = {**shells, -1: 5, 1: 4}
kappas = list(shells)
assert sum(2 * abs(k) * m for k, m in shells.items()) == Z


def orbital_l(kappa):
    return kappa if kappa > 0 else -kappa - 1


def three_j_squared(ka, k, kb):
    ja, jb = Rational(2 * abs(ka) - 1, 2), Rational(2 * abs(kb) - 1, 2)
    half = Rational(1, 2)
    return float(wigner_3j(ja, k, jb, half, 0, -half) ** 2)


v_nuc = np.where(r > R_NUC, -Z / r, -Z / (2 * R_NUC) * (3 - (r / R_NUC) ** 2))
small, one_body, metric = {}, {}, {}
for ka in kappas:
    g = (ae.dB + ka * B / r[:, None]) / (2 * C)
    gg = g.T @ (w[:, None] * g)
    T = 2 * C**2 * gg
    zero = np.zeros((n, n))
    small[ka] = g
    one_body[ka] = np.block([[B.T @ ((w * v_nuc)[:, None] * B), T],
                             [T, g.T @ ((w * v_nuc)[:, None] * g) - T]])
    metric[ka] = np.block([[B.T @ (w[:, None] * B), zero], [zero, gg]])

# solver check: one-electron levels against the Dirac-Coulomb level formula
for ka, nq in ((-2, 2), (2, 3)):
    level = eigh(one_body[ka], metric[ka], eigvals_only=True)[n]
    gam = sqrt(ka**2 - (Z / C) ** 2)
    exact = C**2 * (1 / sqrt(1 + (Z / C / (nq - abs(ka) + gam)) ** 2) - 1)
    assert abs(level / exact - 1) < 2e-6, (ka, level, exact)

coul = [ae.coulomb(k) for k in range(8)]
angular = {}
for i, ka in enumerate(kappas):
    for kb in kappas[i:]:
        total = np.zeros_like(coul[0])
        for k in range(abs(abs(ka) - abs(kb)), abs(ka) + abs(kb)):
            if (orbital_l(ka) + orbital_l(kb) + k) % 2 == 0:
                total += three_j_squared(ka, k, kb) * coul[k]
        angular[ka, kb] = angular[kb, ka] = total


def two_electron(orbitals):
    rho = sum(2 * abs(k) * (P**2 + Q**2).sum(axis=1)
              for k, (P, Q) in orbitals.items())
    hartree = (coul[0] @ rho)[:, None]
    dens = {k: [2 * abs(k) * m for m in (P @ P.T, P @ Q.T, Q @ Q.T)]
            for k, (P, Q) in orbitals.items()}
    out = []
    for ka in kappas:
        x = [sum(angular[ka, kb] * dens[kb][m] for kb in kappas) for m in range(3)]
        g = small[ka]
        LL = B.T @ (hartree * B) - B.T @ (x[0] @ B)
        LS = -B.T @ (x[1] @ g)
        SS = g.T @ (hartree * g) - g.T @ (x[2] @ g)
        out.append(np.block([[LL, LS], [LS.T, SS]]))
    return np.array(out)


def dirac_fock(occupied, G, extra=0):
    """Self-consistent field with Anderson mixing; 'extra' cycles after settling."""
    history, old, settled = [], None, 0
    for _ in range(48):
        eps, coef, orbitals = {}, {}, {}
        for i, ka in enumerate(kappas):
            e, c = eigh(one_body[ka] + G[i], metric[ka])
            pick = slice(n, n + occupied[ka])
            eps[ka], coef[ka] = e[pick], c[:, pick]
            orbitals[ka] = (B @ c[:n, pick], small[ka] @ c[n:, pick])
        new = two_electron(orbitals)
        flat = np.concatenate([eps[k] for k in kappas])
        if settled or (old is not None and
                       np.max(abs(flat - old) / (1 + abs(flat))) < 2e-7):
            settled += 1
        if settled > extra:
            energy = sum(abs(k) * np.sum(coef[k] * ((2 * one_body[k] + new[i]) @ coef[k]))
                         for i, k in enumerate(kappas))
            return eps, coef, orbitals, energy, new
        old = flat
        x, res = G.ravel(), (new - G).ravel()
        step = x + 0.6 * res
        if history:
            dx = np.array([x - a for a, _ in history]).T
            dr = np.array([res - b for _, b in history]).T
            mix = np.linalg.lstsq(dr, res, rcond=None)[0]
            step = step - (dx + 0.6 * dr) @ mix
        history = (history + [(x, res)])[-5:]
        G = step.reshape(G.shape)
    raise AssertionError("Dirac-Fock iteration did not converge")


d_screen = 0.9
grow = d_screen * (Z - 1) ** 0.4 * np.expm1(r / d_screen)
screen = (w * (Z - 1) * grow / (1 + grow) / r)[:, None]
guess = []
for ka in kappas:
    g, zero = small[ka], np.zeros((n, n))
    guess.append(np.block([[B.T @ (screen * B), zero], [zero, g.T @ (screen * g)]]))
eps, coef, orbitals, e_atom, G_atom = dirac_fock(shells, np.array(guess), extra=2)
ion_shells = dict(shells)
ion_shells[1] = 4
eps_ion, _, _, e_ion, _ = dirac_fock(ion_shells, G_atom)

large, comps = {}, {}
for name, ka, idx in (("s", -1, 5), ("p", 1, 4)):
    c = coef[ka][:, idx]
    c = c * np.sign(float(ae.function(c[:n])(3.0)))
    large[name] = ae.function(c[:n])
    comps[name] = [B @ c[:n], small[ka] @ c[n:]]
eps_s, eps_p = eps[-1][5], eps[1][4]
gap = eps_p - eps_s
M_AE = np.sum(w * r * (comps["s"][0] * comps["p"][0] + comps["s"][1] * comps["p"][1]))
small_norm = {k: np.sum(w * comps[k][1] ** 2) for k in "sp"}
fine = np.linspace(0.3, 8.0, 7701)
node, peak = {}, {}
for name in "sp":
    vals = large[name](fine)
    node[name] = fine[np.nonzero(vals[1:] * vals[:-1] < 0)[0][-1]]
    peak[name] = fine[np.argmax(vals)]
    assert node[name] < RC

# core field outside the core, built from core orbitals only:
# nucleus + core Hartree + 4/r - (core exchange acting on P)/P
core = {k: [f[:, :core_shells[k]] for f in orbitals[k]] for k in kappas}
rho_core = sum(2 * abs(k) * (P**2 + Q**2).sum(axis=1) for k, (P, Q) in core.items())
window = (r > 3.0) & (r < 10.5)
core_field = {}
for name, ka in (("s", -1), ("p", 1)):
    Pv, Qv = comps[name]
    exchange = np.zeros_like(r)
    for kb, (P, Q) in core.items():
        exchange += 2 * abs(kb) * ((angular[ka, kb] * (P @ P.T)) @ Pv
                                   + (angular[ka, kb] * (P @ Q.T)) @ Qv)
    local = v_nuc + (coul[0] @ rho_core) / w + ZV / r
    core_field[name] = CubicSpline(
        r[window], local[window] - exchange[window] / w[window] / Pv[window])

# ---------------- dipole exchange weight from the sphere ----------------
ct, wt = np.polynomial.legendre.leggauss(6)
az = 2 * np.pi * np.arange(8) / 8
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
vector = np.zeros((3, 2, 2), complex)
for c0, w0 in zip(ct, wt):
    for a0 in az:
        s0 = sqrt(1 - c0**2)
        unit = np.array([s0 * np.cos(a0), s0 * np.sin(a0), c0])
        sigma_n = np.tensordot(unit, pauli, axes=1)
        vector += w0 / 16 * unit[:, None, None] * sigma_n
weight = sum((v @ v.conj().T)[0, 0].real for v in vector)
assert abs(weight - 2 * three_j_squared(-1, 1, 1)) < 1e-12
A_EX = weight

# ---------------- pseudospinors ----------------
ps = RadialGrid(np.concatenate([np.linspace(0, RC, 9), np.linspace(RC, 10, 16)[1:],
                                np.linspace(10, 36, 21)[1:]]), repeated=[RC] * 4)
q, wq = ps.r, ps.w
G0, G1 = ps.coulomb(0), ps.coulomb(1)
inside, near = q < RC, q < R2
ang_l = {"s": 0, "p": 1}
outer = {k: large[k](q) for k in "sp"}
curve = {k: large[k](q, 2) for k in "sp"}


def matching_polynomial(P, l):
    v, d1, d2, d3 = [float(P(RC, m)) for m in range(4)]
    a = d1 / v
    logder = np.array([log(v / RC ** (l + 1)), a - (l + 1) / RC,
                       d2 / v - a * a + (l + 1) / RC**2,
                       d3 / v - 3 * a * d2 / v + 2 * a**3 - 2 * (l + 1) / RC**3])
    A = np.array([[factorial(2 * i) / factorial(2 * i - m) if 2 * i >= m else 0.0
                   for i in range(4)] for m in range(4)])
    full = np.zeros(7)
    full[::2] = np.linalg.solve(A, logder * RC ** np.arange(4))
    return Polynomial(full)


match = {k: matching_polynomial(large[k], ang_l[k]) for k in "sp"}
bump = Polynomial([1.0, 0.0, -1.0]) ** 4


def pseudospinor(name, t):
    l, ri = ang_l[name], q[inside]
    target = 1 - np.sum((wq * outer[name] ** 2)[~inside])

    def inner(d):
        shape = match[name] + bump * Polynomial([d, 0.0, t])
        return shape, ri ** (l + 1) * np.exp(shape(ri / RC))

    d = brentq(lambda z: np.sum(wq[inside] * inner(z)[1] ** 2) - target, -60, 80)
    shape, values = inner(d)
    phi = outer[name].copy()
    phi[inside] = values
    return phi, shape


def moment(t):
    return np.sum(wq * q * pseudospinor("s", t)[0] * pseudospinor("p", t)[0])


scan = np.linspace(-40, 40, 81)
miss = np.array([moment(t) - M_AE for t in scan])
change = np.nonzero(miss[1:] * miss[:-1] < 0)[0]
assert len(change) > 0, (miss.min(), miss.max())
best = change[np.argmin(abs(scan[change] + 0.5))]
t_match = brentq(lambda t: moment(t) - M_AE, scan[best], scan[best + 1])
M_plain = moment(0.0)
dM = M_plain - M_AE


def ratio(a, b):
    return np.divide(a, b, out=np.zeros_like(a), where=near)


def inverted_potentials(t):
    phi, kin = {}, {}
    for name in "sp":
        l = ang_l[name]
        phi[name], shape = pseudospinor(name, t)
        kin[name] = ratio(curve[name], outer[name]) - l * (l + 1) / q**2
        x = q[inside] / RC
        p1, p2 = shape.deriv(1)(x) / RC, shape.deriv(2)(x) / RC**2
        kin[name][inside] = 2 * (l + 1) * p1 / q[inside] + p2 + p1**2
        e1, e2 = shape.deriv(1)(1.0) / RC, shape.deriv(2)(1.0) / RC**2
        left = 2 * (l + 1) * e1 / RC + e2 + e1**2
        right = float(large[name](RC, 2) / large[name](RC)) - l * (l + 1) / RC**2
        assert abs(left - right) < 1e-7
    Js, Jp = [(G0 @ phi[k] ** 2) / wq for k in "sp"]
    X = (G1 @ (phi["s"] * phi["p"])) / wq
    Vs = eps_s + kin["s"] / 2 - Js - 2 * Jp + A_EX * X * ratio(phi["p"], phi["s"])
    Vp = eps_p + kin["p"] / 2 - 2 * Js - Jp + A_EX * X * ratio(phi["s"], phi["p"])
    return phi, Vs, Vp


def cut_tail(V):
    s = np.clip((q - R1) / (R2 - R1), 0, 1)
    keep = 1 - s**3 * (10 - 15 * s + 6 * s**2)
    return -ZV / q + keep * (V + ZV / q)


phi0, Vs0, Vp0 = inverted_potentials(0.0)
phi1, Vs1, Vp1 = inverted_potentials(t_match)

# finite-distance tail law, taken from the two inverted potentials
zone = (q > RC) & (q < R1)
law = A_EX * dM / q[zone] ** 2 * outer["p"][zone] / outer["s"][zone]
assert np.max(abs((Vs0 - Vs1)[zone] - law)) < 1e-7

# matched potentials against the core field from the core orbitals
zone = (q > 4.0) & (q < R1)
mismatch = {k: V[zone] + ZV / q[zone] - core_field[k](q[zone])
            for k, V in (("s", Vs1), ("p", Vp1))}
field_gap = {k: np.max(abs(v)) for k, v in mismatch.items()}
assert max(field_gap.values()) < 2e-4, (field_gap, dM, t_match, q[zone][::6],
                                        mismatch["s"][::6], mismatch["p"][::6])


# ---------------- self-consistent pseudo-atom ----------------
def pseudo_atom(Vs, Vp, with_p=True):
    Bq, S = ps.B, ps.B.T @ (wq[:, None] * ps.B)
    h = []
    for l, V in ((0, cut_tail(Vs)), (1, cut_tail(Vp))):
        h.append(0.5 * ps.dB.T @ (wq[:, None] * ps.dB)
                 + Bq.T @ ((wq * (V + l * (l + 1) / (2 * q**2)))[:, None] * Bq))
    phi = [q * np.exp(-q), q**2 * np.exp(-q) * with_p]
    phi = [f / max(sqrt(np.sum(wq * f * f)), 1e-30) for f in phi]
    mixed, old = None, np.zeros(2)
    for _ in range(200):
        s, p = phi
        hart = (G0 @ (2 * s**2 + 2 * p**2))[:, None]
        F2 = np.array([Bq.T @ (hart * Bq) - Bq.T @ (
            (G0 * np.outer(a, a) + A_EX * G1 * np.outer(b, b)) @ Bq)
            for a, b in ((s, p), (p, s))])
        mixed = F2 if mixed is None else 0.5 * (mixed + F2)
        sol = [eigh(h[i] + mixed[i], S, subset_by_index=[0, 0]) for i in range(2)]
        e = np.array([x[0][0] for x in sol])
        c = [x[1][:, 0] for x in sol]
        phi = [Bq @ c[0], (Bq @ c[1]) * with_p]
        if np.max(abs(e - old)) < 1e-10:
            energy = sum(c[i] @ (2 * h[i] + F2[i]) @ c[i] for i in range(1 + with_p))
            return e, c, phi, energy
        old = e
    raise AssertionError("pseudo-atom did not converge")


e1, c1, f1, E1 = pseudo_atom(Vs1, Vp1)
e0, _, _, E0 = pseudo_atom(Vs0, Vp0)
ei1, _, _, Ei1 = pseudo_atom(Vs1, Vp1, False)
ei0, _, _, Ei0 = pseudo_atom(Vs0, Vp0, False)
shape_error = max(np.max(abs(abs(f1[i]) - phi1[k])) for i, k in enumerate("sp"))
assert max(abs(e1[0] - eps_s), abs(e1[1] - eps_p)) < 1e-4, (e1, eps_s, eps_p)
assert shape_error < 1e-3, shape_error
dE_ae, dE_1, dE_0 = e_ion - e_atom, Ei1 - E1, Ei0 - E0
assert abs(dE_1 - dE_ae) < 0.03, (dE_1, dE_ae)
assert abs(ei1[0] - eps_ion[-1][5]) < 0.03, (ei1[0], eps_ion[-1][5])

# ---------------- asymptotic constant from the ratio phi_s/phi_p ----------------
lam = sqrt(-2 * eps_p)
hs = 0.05
x = 10.0 + hs * np.arange(40001)
b1 = 1 / lam
b2 = (b1**2 - b1 - 2) / (2 * lam)
logder_p = -lam + b1 / x + b2 / x**2 + b2 * (b1 - 1) / lam / x**3
actual = [abs(float(ps.function(c1[0])(a) / ps.function(c1[1])(a))) for a in (10.0, 18.0)]
up = -0.5 / hs**2 - logder_p / (2 * hs)
down = -0.5 / hs**2 + logder_p / (2 * hs)
diag = 1 / hs**2 + gap - 1 / x**2
rhs = A_EX * M_AE / x**2
up[0], diag[0], rhs[0] = 0.0, 1.0, actual[0]
down[-1], diag[-1], rhs[-1] = 0.0, 1.0, A_EX * M_AE / gap / x[-1] ** 2
band = np.zeros((3, len(x)))
band[0, 1:], band[1], band[2, :-1] = up[:-1], diag, down[1:]
g_ratio = solve_banded((1, 1), band, rhs)
at18 = g_ratio[int(round(8 / hs))]
assert abs(at18 / actual[1] - 1) < 0.05, (at18, actual[1])
offset = gap * dM / M_AE
far = {a: A_EX * dM / (a**2 * g_ratio[int(round((a - 10) / hs))])
       for a in (20, 100, 1000)}
assert abs(far[1000] / offset - 1) < 0.02

# relativistic constant left in the p channel: free decay of the Dirac pair (P, Q);
# the tolerance allows for rounding in the eigenvalues of a very unsymmetric matrix
decay = np.max(np.linalg.eigvals(np.array([[0, 2 * C + eps_p / C],
                                           [-eps_p / C, 0]])).real)
rel_const = eps_p + decay**2 / 2
assert abs(rel_const + eps_p**2 / (2 * C**2)) < 1e-10

# ---------------- output ----------------
print(f"nuclear radius {R_NUC:.4e} bohr; r_c {RC} bohr; tail switch {R1} to {R2} bohr")
print(f"Dirac-Fock total energy of Pb: {e_atom:.4f} hartree")
for k, e in (("s", eps_s), ("p", eps_p)):
    print(f"6{k}1/2: energy {e:.5f} hartree, last node {node[k]:.3f} bohr, "
          f"maximum {peak[k]:.3f} bohr")
    print(f"6{k}1/2: small-component norm {small_norm[k]:.3e}, norm inside r_c "
          f"{np.sum((wq * phi1[k]**2)[inside]):.4f}")
print(f"exchange weight a: {A_EX:.6f}")
print(f"moment M all-electron: {M_AE:.5f} bohr")
print(f"moment M, norm conservation only: {M_plain:.5f} bohr, error {dM:.5f} bohr")
print(f"shape parameter t for matched moment: {t_match:.4f}")
print(f"predicted offset of V_s at infinity: {offset*1e3:.4f} millihartree")
for a, v in far.items():
    print(f"offset from ratio equation at {a} bohr: {v*1e3:.4f} millihartree")
print(f"phi_s/phi_p at 18 bohr: ratio equation {at18:.5f}, pseudo-atom {actual[1]:.5f}")
print(f"relativistic constant in V_p: {rel_const*1e6:.3f} microhartree")
print("matched potentials in hartree: r (bohr), V_s, V_p, -4/r")
for a in (0.01, 0.5, 1.0, 1.5, 2.0, 2.5, 3.5, 5.0):
    i = np.searchsorted(q, a)
    print(f"  {q[i]:.4f}  {Vs1[i]:.4f}  {Vp1[i]:.4f}  {-ZV/q[i]:.4f}")
print("V_s + 4/r in millihartree: r (bohr), norm only, matched, core field")
for a in (4.0, 5.0, 6.0, 7.0, 9.0):
    i = np.searchsorted(q, a)
    print(f"  {q[i]:.4f}  {(Vs0[i]+ZV/q[i])*1e3:.4f}  {(Vs1[i]+ZV/q[i])*1e3:.4f}"
          f"  {float(core_field['s'](q[i]))*1e3:.4f}")
print(f"largest difference from core field, 4 to 7 bohr: V_s {field_gap['s']*1e3:.4f}, "
      f"V_p {field_gap['p']*1e3:.4f} millihartree")
for label, e in (("matched", e1), ("norm only", e0)):
    print(f"Pb eigenvalue errors, {label}: 6s {(e[0]-eps_s)*1e6:.2f}, "
          f"6p {(e[1]-eps_p)*1e6:.2f} microhartree")
print(f"largest pseudospinor deviation after self-consistency: {shape_error:.2e} bohr^-1/2")
print(f"Pb2+ 6s energy: all-electron {eps_ion[-1][5]:.5f}, matched {ei1[0]:.5f}, "
      f"norm only {ei0[0]:.5f} hartree")
print(f"double ionization energy: all-electron {dE_ae:.5f}, matched {dE_1:.5f}, "
      f"norm only {dE_0:.5f} hartree")
print(f"double ionization energy: all-electron {dE_ae*EV:.3f}, matched {dE_1*EV:.3f} eV")
print("every check passed")
```

Running it gives:

```
nuclear radius 1.3228e-04 bohr; r_c 2.4 bohr; tail switch 7.0 to 10.0 bohr
Dirac-Fock total energy of Pb: -20913.8821 hartree
6s1/2: energy -0.54729 hartree, last node 1.027 bohr, maximum 2.022 bohr
6s1/2: small-component norm 8.994e-05, norm inside r_c 0.5551
6p1/2: energy -0.25380 hartree, last node 1.118 bohr, maximum 2.485 bohr
6p1/2: small-component norm 4.966e-05, norm inside r_c 0.3027
exchange weight a: 0.333333
moment M all-electron: 2.54344 bohr
moment M, norm conservation only: 2.56486 bohr, error 0.02142 bohr
shape parameter t for matched moment: -5.0927
predicted offset of V_s at infinity: 2.4721 millihartree
offset from ratio equation at 20 bohr: 1.4676 millihartree
offset from ratio equation at 100 bohr: 2.3476 millihartree
offset from ratio equation at 1000 bohr: 2.4600 millihartree
phi_s/phi_p at 18 bohr: ratio equation 0.01695, pseudo-atom 0.01692
relativistic constant in V_p: -1.715 microhartree
matched potentials in hartree: r (bohr), V_s, V_p, -4/r
  0.0246  -4.7444  -9.4603  -162.6325
  0.5420  -2.9339  -5.8878  -7.3800
  1.0014  -1.2270  -2.1805  -3.9946
  1.5048  -1.4191  -1.2642  -2.6582
  2.0420  -2.5237  -2.2926  -1.9589
  2.5712  -1.6116  -1.6051  -1.5557
  3.5113  -1.1501  -1.1477  -1.1392
  5.0313  -0.7966  -0.7960  -0.7950
V_s + 4/r in millihartree: r (bohr), norm only, matched, core field
  4.0179  -4.6462  -5.3287  -5.3217
  5.0313  -1.0046  -1.6063  -1.5993
  6.0446  -0.0338  -0.6060  -0.5985
  7.0015  0.2850  -0.2867  -0.2757
  9.0282  0.5307  -0.0945  -0.0801
largest difference from core field, 4 to 7 bohr: V_s 0.0130, V_p 0.0034 millihartree
Pb eigenvalue errors, matched: 6s 0.50, 6p 0.34 microhartree
Pb eigenvalue errors, norm only: 6s 0.24, 6p 0.13 microhartree
largest pseudospinor deviation after self-consistency: 6.10e-06 bohr^-1/2
Pb2+ 6s energy: all-electron -1.10884, matched -1.12019, norm only -1.11776 hartree
double ionization energy: all-electron 0.76900, matched 0.77331, norm only 0.77565 hartree
double ionization energy: all-electron 20.926, matched 21.043 eV
every check passed
```
